# Proton-size correction to the 1S hyperfine splitting of muonic hydrogen

**Question.** The 1S level of muonic hydrogen is split by the spin-spin interaction by about 183 meV. What fraction of this comes from the size of the proton, how does it scale, and how well must the splitting be known to fix the relevant radius to one percent?

**Answer.** The muon (mass \(m\)) and proton (mass \(M\)) are treated nonrelativistically in the relative coordinate \(\mathbf r\), with reduced mass \(m_r=mM/(m+M)\), \(\hbar=c=1\) and Bohr radius \(a=1/(\alpha m_r)\). The proton carries rigid spherical densities of charge and magnetization, \(\rho_E\) and \(\rho_M\), each normalized to 1, with rms radii \(r_E,r_M\ll a\).

*The contact interaction.* The magnetization is \(\mathbf M=\boldsymbol\mu\,\rho_M\), with \(\mathbf B=\mu_0(\mathbf M+\mathbf H)\), \(\nabla\times\mathbf H=0\) and \(\nabla\cdot\mathbf H=-\nabla\cdot\mathbf M\). Let the spherical function \(\phi\) solve \(\nabla^2\phi=\rho_M\). Then \(H_i=-\mu_j\partial_i\partial_j\phi\) is a gradient, and its divergence is \(-\mu_j\partial_j\rho_M\) as required. The average of \(\partial_i\partial_j\phi\) over a sphere of radius \(r\) is an isotropic tensor with trace \(\rho_M\), hence \(\delta_{ij}\rho_M/3\), and
\[
\overline{\mathbf B}(r)=\mu_0\boldsymbol\mu\,\rho_M\left(1-\tfrac13\right)=\tfrac23\mu_0\,\boldsymbol\mu\,\rho_M(r).
\]
An s state has spherical \(|\psi|^2\), so in first order only this average enters. The moments are \(-(1+a_\mu)(e/2m)\boldsymbol\sigma_1\) for the negative muon, with anomaly \(a_\mu\), and \(\boldsymbol\mu=\mu_p(e/2M)\boldsymbol\sigma_2\), with \(\mu_p\) in nuclear magnetons. The energy is minus the muon moment times the field, and \(\mu_0e^2=4\pi\alpha\):
\[
\langle H\rangle=+\frac23\,\frac{4\pi\alpha}{4mM}\,(1+a_\mu)\,\mu_p\,\boldsymbol\sigma_1\!\cdot\!\boldsymbol\sigma_2\int\rho_M|\psi|^2d^3r .
\]
For total spin \(F\), \(\boldsymbol\sigma_1\cdot\boldsymbol\sigma_2=2F(F+1)-3\), which is \(+1\) for \(F=1\) and \(-3\) for \(F=0\), a difference of 4 with the triplet above. A point proton has \(\psi_0=e^{-r/a}/\sqrt{\pi a^3}\), so the integral is \(\alpha^3m_r^3/\pi\) and the splitting is \(E_F(1+a_\mu)\) with
\[
E_F=4\cdot\frac{2\pi\alpha\mu_p}{3mM}\cdot\frac{\alpha^3m_r^3}{\pi}=\frac{8\alpha^4m_r^3\mu_p}{3mM}.
\]
With masses in MeV,
\[
E_F=\frac{8\times94.96447^3\times2.792847}{3\times137.036^4\times105.65838\times938.27209}\ \text{MeV}=182.443\ \text{meV},
\]
which is 44.1 THz or 6.80 μm. With \(a_\mu=1165.9\) ppm it becomes 182.656 meV. For an extended proton this is multiplied by
\[
R=\int\rho_M|\psi|^2d^3r\,\big/\,|\psi_0(0)|^2 .
\]

*The wave function near the proton.* It obeys \(\nabla^2\psi=2m_r(V-E)\psi\) with \(V=-\alpha\int\rho_E(\mathbf s)\,d^3s/|\mathbf r-\mathbf s|\). For \(r\ll a\), \(|E|=\alpha/2a\) is smaller than \(|V|\) by a factor of order \(\max(r,r_E)/a\), and \(\psi\) differs from \(\psi_0(0)\) by the same relative order, so at leading order \(\nabla^2\psi=2m_rV\psi_0(0)\). Since \(\nabla^2r=r^{-1}(r\cdot r)''=2/r\), the function \(\chi(r)=\int\rho_E(\mathbf s)|\mathbf r-\mathbf s|\,d^3s\) obeys \(\nabla^2\chi=-2V/\alpha\). With \(\alpha m_r=1/a\), and because a regular spherical harmonic function is a constant,
\[
\psi=\psi_0(0)\,[\,C-\chi(r)/a\,].
\]
The angular average of the distance, with \(r_>\) and \(r_<\) the larger and smaller of \(r,s\), is
\[
\frac12\int_{-1}^{1}\!\sqrt{r^2+s^2-2rsx}\,dx=\frac{(r+s)^3-|r-s|^3}{6rs}=\frac{6r_>^2r_<+2r_<^3}{6r_>r_<}=r_>+\frac{r_<^2}{3r_>},
\]
so outside the proton \(\chi=r+r_E^2/3r\).

The constant \(C\) follows from matching. Outside, \(\psi\) is the decaying Coulomb solution, fixed by \(E\) and the norm. With \(\delta V=V+\alpha/r\), \(\nabla^2\delta V=4\pi\alpha(\rho_E-\delta^3)\). Writing \(1=\nabla^2(r^2/6)\) and integrating by parts twice gives \(\int\delta V\,d^3r=4\pi\alpha r_E^2/6\), so the level moves by \(\delta E=2\alpha r_E^2/3a^3\), which is \(\tfrac43(r_E/a)^2\) of the binding energy. The outer function therefore equals \(\psi_0\) up to a piece proportional to \((r_E/a)^2\), and the interior contributes only \((r_E/a)^3\) to the norm. Comparing \(\psi_0/\psi_0(0)=1-r/a+\dots\) with \(C-r/a-r_E^2/3ra\) gives \(C=1\) at first order in \(r_E/a\). The last term is \((r_E/a)^2\) times \(-a/3r\), the inner end of that second-order piece.

*The Zemach term.* Squaring, \(|\psi|^2=|\psi_0(0)|^2(1-2\chi/a)\), and averaging over \(\rho_M\):
\[
R-1\simeq\Delta_Z=-\frac{2r_Z}{a}=-2\alpha m_r r_Z,\qquad r_Z=\iint\rho_E(\mathbf s)\rho_M(\mathbf r)\,|\mathbf r-\mathbf s|\,d^3s\,d^3r .
\]
The sign is negative. The Zemach radius \(r_Z\) is the mean distance between an element of charge and an element of magnetization. A point charge gives \(r_Z=\langle r\rangle_M\): the moment samples \(\psi_0\) away from its peak. A point moment gives \(r_Z=\langle r\rangle_E\): the spread charge rounds off the cusp. For non-negative densities \(|\mathbf r-\mathbf s|\le r+s\) makes the joint effect no larger than the sum of the two, and a squared mean not exceeding the mean square gives the bound \(r_Z^2\le\langle|\mathbf r-\mathbf s|^2\rangle=r_E^2+r_M^2\), the cross term vanishing by spherical symmetry.

The coefficient needs no proton model. Restoring \(\hbar c\), \(a=197.32698\times137.036/94.96447=284.748\) fm, so \(2/a=0.7024\,\%\) per fm and \(2E_F/a=1.2814\) meV per fm.

*Evaluating \(r_Z\).* The vector \(\mathbf t=\mathbf r-\mathbf s\) is distributed by the convolution of the densities, so \(G_EG_M=\langle\sin qt/qt\rangle\), where the form factors \(G(q)\) are the Fourier transforms, \(G(0)=1\). Use \(\sin x/x=\int_0^1\cos ux\,du\) and, by parts, \(\int_0^\infty(1-\cos ux)\,dx/x^2=u\int_0^\infty\sin ux\,dx/x=\pi u/2\). Integrating over \(u\) gives \(\pi/4\), and \(x=qt\) turns this into \(\int_0^\infty(1-\sin qt/qt)\,dq/q^2=\pi t/4\). Averaging over \(t\),
\[
r_Z=\frac4\pi\int_0^\infty\frac{dq}{q^2}\,[1-G_EG_M].
\]
Three shapes follow, each with \(\rho_E=\rho_M\) and rms radius \(r_p\).

For \(\rho=\Lambda^3e^{-\Lambda r}/8\pi\), \(\langle r^n\rangle=(n+2)!/2\Lambda^n\), so \(\langle r\rangle=3/\Lambda\) and \(r_p^2=12/\Lambda^2\). The form factor is \(G=(\Lambda^3/2q)\,\mathrm{Im}(\Lambda-iq)^{-2}=y^2\), with \(y=1/(1+x^2)\) and \(x=q/\Lambda\). Since \(1-y=x^2y\), \((1-y^4)/x^2=y+y^2+y^3+y^4\). The substitution \(x=\tan\theta\) gives \(\int_0^\infty y^kdx=\int_0^{\pi/2}\cos^{2k-2}\theta\,d\theta=\frac\pi2\left(1,\frac12,\frac38,\frac5{16}\right)\) for \(k=1,\dots,4\). The brackets sum to \(35/16\), so \(r_Z=\frac{4}{\pi\Lambda}\cdot\frac\pi2\cdot\frac{35}{16}=35/8\Lambda\).

A Gaussian has variance \(r_p^2/3\) per axis, so \(G=e^{-q^2r_p^2/6}\) and \(G^2=e^{-bq^2}\) with \(b=r_p^2/3\). By parts, \(\int_0^\infty(1-e^{-bq^2})\,dq/q^2=2b\int_0^\infty e^{-bq^2}dq=\sqrt{\pi b}\), so \(r_Z=\sqrt{16/3\pi}\;r_p\).

For a uniform ball of unit radius the radial weight is \(3s^2\). The region \(s<r\), counted twice, gives \(\int_0^r3s^2(r+s^2/3r)\,ds=\frac65r^4\) and \(2\int_0^13r^2\cdot\frac65r^4dr=\frac{36}{35}\). For radius \(R_b\), \(r_Z=36R_b/35\) and \(r_p^2=3R_b^2/5\).

Take \(r_p=0.84075\) fm, the tabulated charge radius; using it for the magnetization too is a model assumption. Then \(\Lambda=\sqrt{12}/0.84075=4.1203\ \text{fm}^{-1}\), \(r_Z=35/(8\times4.1203)=1.062\) fm, and
\[
\Delta_Z=-0.70238\times1.0618\ \%=-0.746\ \%,\qquad E_F\Delta_Z=-1.36\ \text{meV}.
\]
The Gaussian gives 1.095 fm and \(-0.77\,\%\), and the ball, with \(R_b=1.0854\) fm, gives 1.116 fm and \(-0.78\,\%\). All lie below the bound \(\sqrt2\,r_p=1.189\) fm. At fixed rms radius the fraction thus still depends on the shape: within these three models the term is \(-0.75\) to \(-0.78\,\%\) of the point splitting. The rms radii do not fix \(r_Z\), which is independent information about the proton.

For a point charge the exponential model is exact: \(R=\frac{\Lambda^3}{2}\int r^2e^{-(\Lambda+2/a)r}dr=(1+2/\Lambda a)^{-3}\simeq1-6/\Lambda a\), in agreement with \(-2\langle r\rangle_M/a=-0.511\,\%\) at \(\Lambda a=1173.2\). Numerical solution of the radial equation gives \(-0.510\,\%\) for a point charge, \(-0.517\,\%\) for a point moment and \(-0.750\,\%\) for both extended, well short of the sum of about \(-1.03\,\%\).

*Scaling.* For nuclear charge \(Z\), \(V\) acquires a factor \(Z\) and \(\Delta_Z=-2Z\alpha m_rr_Z\), linear in charge, reduced mass and size. The electron's reduced mass is 185.9 times smaller, so the same proton gives \(-40.1\) ppm in ordinary hydrogen. The expansion parameter is \(r_Z/a=0.0037\) here. In a heavy muonic atom, where the nuclear radius is comparable with or larger than \(1/(Z\alpha m_r)\), the expansion fails and \(R\) must be computed in full, relativistically.

*The next order.* Feeding the tail \(-r_E^2/3ra\) back into the equation with \(2m_rV=-2/ra\) gives a source \(+2r_E^2/3a^2r^2\). Since \(\nabla^2\ln r=r^{-2}(r^2\cdot r^{-1})'=1/r^2\), the correction to \(\psi/\psi_0(0)\) is \(\frac23(r_E/a)^2\ln(r/a)\), where the scale \(a\) marks the end of the region \(r\ll a\). Setting \(r\sim r_E\) and doubling for \(|\psi|^2\),
\[
R-1-\Delta_Z=(r_E/a)^2\left[\tfrac43\ln(r_E/a)+c\right],
\]
for \(r_M\) comparable with \(r_E\), with \(c\) a constant that depends on both shapes and on the ratio \(r_M/r_E\). The form does not extend to a point charge, where the exact result above leaves the remainder \(24/(\Lambda a)^2=2(r_M/a)^2\). With \((r_E/a)^2=8.718\) ppm the logarithm alone gives \(-67.7\) ppm, while the numerical remainder is \(-41.4\) ppm, so \(c\) is positive in this model and not negligible. The coefficient of the logarithm extracted from protons shrunk by factors 2 and 4 is 1.371, about 3 % above \(4/3\); that the excess is the third-order term is a conjecture. The remainder is 0.555 % of \(\Delta_Z\).

*The precision needed.* Because \(\Delta_Z\) is linear in \(r_Z\), and \(1+a_\mu\) can be dropped at this accuracy,
\[
\frac{\delta E}{E_F}=|\Delta_Z|\,\frac{\delta r_Z}{r_Z}=0.007458\times0.01=74.6\ \text{ppm}.
\]
This is \(74.6\times10^{-6}\times182.443\ \text{meV}=13.6\ \mu\text{eV}\), or 3.29 GHz, or 0.51 nm in wavelength, since \(|\delta\lambda|/\lambda=\delta E/E\). Enlarging the model proton by 1 % changes the numerical \(R\) by \(-75.3\) ppm. The extra part comes from the remainder, whose derivative with respect to \(\ln r_E\) is twice itself plus \(\frac43(r_E/a)^2\): \(0.01\,(-82.8+11.6)=-0.7\) ppm. Ordinary hydrogen would need 0.40 ppm.

The 75 ppm does not belong to the measurement alone. The radius is extracted from \(E/E_F=1+\Delta_Z+\Delta_{\rm rest}\), where \(\Delta_{\rm rest}\) collects every other term, so \(r_Z=-\frac a2(E/E_F-1-\Delta_{\rm rest})\). Independent errors \(\sigma_{\rm exp}\) of \(E/E_F\) and \(\sigma_{\rm th}\) of \(\Delta_{\rm rest}\) add in variance:
\[
\sigma_{\rm exp}^2+\sigma_{\rm th}^2=(0.01\,\Delta_Z)^2 .
\]
For an assumed \(\sigma_{\rm th}=50\) ppm the experiment may spend \(\sqrt{74.6^2-50^2}\approx55\) ppm, and a perfect one would reach \(50/74.6=0.67\,\%\) in \(r_Z\). For 100 ppm the floor is 1.34 %, and one percent is out of reach. The constants in \(E_F\) are no obstacle; the muon mass, for one, is known to 0.022 ppm.

The terms of \(\Delta_{\rm rest}\) lie outside this model apart from \(a_\mu\) and the second-order remainder; omitting the remainder alone would bias \(r_Z\) by about half a percent. The others are not derived here and are given as rough sizes. Vacuum polarization carries the factor \(\alpha/\pi=2323\) ppm times a coefficient not computed here; the factor alone is some thirty times the whole allowance. Relativistic corrections, left out by the nonrelativistic treatment, are of relative order \(\alpha^2\approx53\) ppm, comparable with the allowance. Recoil corrections beyond the reduced mass are of relative order \(\alpha m/M\approx820\) ppm, with \(m/M=0.11\), some ten times the allowance. The proton's polarizability is absent for rigid densities, and no size is given for it here. Radiative corrections also change the coefficient 1.28 meV per fm itself by roughly 2 %, which exceeds the one-percent goal. The leading formula therefore sets the size of the effect and the precision required, while an actual one-percent radius needs the corrected coefficient and all these terms within the same 75 ppm.

The numerical check checks the factor \(2/3\), \(E_F\), the closed forms for \(r_Z\), the inner wave function, \(\Delta_Z\), the logarithm (to 5 %) and the error budget numerically.

## Calculated quantities

```
1/alpha: 137.036
hbar c: 197.32698 MeV fm
muon mass: 105.65838 MeV
proton mass: 938.27209 MeV
m/M: 0.1126
reduced mass: 94.96447 MeV
proton moment: 2.792847 mu_N
Bohr radius a: 284.748 fm
E_F: 182.443 meV
E_F frequency: 44.115 THz
E_F wavelength: 6.7958 um
a_mu: 1165.9 ppm
E_F(1+a_mu): 182.656 meV
rel. uncertainty of muon mass: 0.022 ppm
2/a: 0.70238 % per fm
2 E_F/a: 1.2814 meV per fm
rms radius r_E = r_M: 0.84075 fm
Lambda: 4.1203 1/fm
Lambda a: 1173.2
uniform ball radius: 1.0854 fm
bound sqrt(2) r: 1.189 fm
exponential: r_Z = 1.0618 fm, r_Z/r = 1.2630, Delta_Z = -0.7458 %
Gaussian: r_Z = 1.0954 fm, r_Z/r = 1.3029, Delta_Z = -0.7694 %
ball: r_Z = 1.1164 fm, r_Z/r = 1.3279, Delta_Z = -0.7841 %
r_Z for Lambda_M = 2 Lambda: 0.83148 fm
mean radius 3/Lambda: 0.72811 fm
r_Z/a: 0.003729
Zemach shift E_F Delta_Z: -1.3607 meV
numerical R-1, both extended: -0.74995 %
numerical R-1, point charge: -0.50967 %
numerical R-1, point moment: -0.51746 %
first order -6/(Lambda a): -0.51141 %
remainder R-1-Delta_Z: -41.4 ppm
remainder / Delta_Z: 0.555 %
(r_E/a)^2: 8.718 ppm
(4/3)(r_E/a)^2 ln(r_E/a): -67.7 ppm
numerical log coefficient: 1.371
needed for 1% r_Z: 74.6 ppm
needed for 1% r_Z: 13.6 ueV
needed for 1% r_Z: 3.29 GHz
needed for 1% r_Z: 0.507 nm
numerical change of R for +1% size: -75.3 ppm
allowed exp. error if theory 50 ppm: 55.3 ppm
best r_Z if theory 50 ppm: 0.67 %
best r_Z if theory 100 ppm: 1.34 %
alpha/pi: 2323 ppm
hydrogen Delta_Z: -40.1 ppm
hydrogen need for 1% r_Z: 0.401 ppm
reduced-mass ratio muH/H: 185.9
```
